# Solvation Loss of a Monovalent Ion in a Low-Permittivity Dielectric: test program

```python
"""Born solvation of a monovalent ion in two dielectrics.

Result under test (Hartree atomic units, vacuum permittivity = 1):
    solvation(eps) = -(q^2 / 2a) (1 - 1/eps)
    loss = (q^2 / 2a) (1/eps_low - 1/eps_high), about 1.34 eV
q: ion charge, a: Born radius, eps: static relative permittivity.
The formulas are compared with a numerical solution of the radial
Poisson equation followed by numerical integration of the charging work.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded

BOHR_IN_ANGSTROM = constants.value("Bohr radius") / constants.angstrom
HARTREE_IN_EV = constants.value("Hartree energy in eV")

charge = 1.0
radius_angstrom = 0.77
radius = radius_angstrom / BOHR_IN_ANGSTROM
eps_high, eps_low = 3.9, 2.5
pocket_radius = 10.0


def charging_work(nodes, permittivity, node_charges):
    """Work to build up the charges; the outermost node is grounded."""
    faces = np.sqrt(nodes[1:] * nodes[:-1])
    conductance = permittivity(faces) * faces / np.diff(np.log(nodes))
    bands = np.zeros((3, len(conductance)))
    bands[0, 1:] = -conductance[:-1]
    bands[1] = conductance
    bands[1, 1:] += conductance[:-1]
    bands[2, :-1] = -conductance[:-1]
    points, weights = np.polynomial.legendre.leggauss(3)
    work = 0.0
    for point, weight in zip(points, weights):
        fraction = 0.5 * (point + 1.0)
        potential = solve_banded((1, 1), bands, fraction * node_charges)
        work += 0.5 * weight * np.dot(node_charges, potential)
    return work


def uniform(eps):
    return lambda r: np.full_like(r, eps)


def outer_nodes(a):
    near = np.geomspace(a, pocket_radius, 1001)
    far = np.geomspace(pocket_radius, 1.0e6 * a, 4001)
    return np.concatenate([near, far[1:]])


def surface_charged_work(a, permittivity):
    nodes = outer_nodes(a)
    charges = np.zeros(len(nodes) - 1)
    charges[0] = charge
    return charging_work(nodes, permittivity, charges)


def born_solvation(a, eps):
    return -charge**2 / (2.0 * a) * (1.0 - 1.0 / eps)


def born_loss(a):
    return charge**2 / (2.0 * a) * (1.0 / eps_low - 1.0 / eps_high)


# Charging work and solvation energies from the Poisson equation
work_vacuum = surface_charged_work(radius, uniform(1.0))
work_high = surface_charged_work(radius, uniform(eps_high))
work_low = surface_charged_work(radius, uniform(eps_low))
solvation_high = work_high - work_vacuum
solvation_low = work_low - work_vacuum
loss = solvation_low - solvation_high
assert np.isclose(solvation_high, born_solvation(radius, eps_high), rtol=1e-5)
assert np.isclose(solvation_low, born_solvation(radius, eps_low), rtol=1e-5)
assert np.isclose(loss, born_loss(radius), rtol=1e-5)
assert solvation_high < solvation_low < 0.0
assert abs(loss * HARTREE_IN_EV - 1.34) < 0.005

# Energy stored in the field outside the ion equals the charging work
for eps, work in ((1.0, work_vacuum), (eps_high, work_high), (eps_low, work_low)):
    def shell_energy(r, eps=eps):
        field = charge / (eps * r**2)
        return eps * field**2 / (8.0 * np.pi) * 4.0 * np.pi * r**2
    field_energy = quad(shell_energy, radius, np.inf)[0]
    assert np.isclose(field_energy, work, rtol=1e-5)

# Uniformly charged ball: other self-energy, same solvation loss
inner = np.geomspace(1.0e-3 * radius, radius, 2001)
ball_nodes = np.concatenate([inner, outer_nodes(radius)[1:]])
ball_faces = np.sqrt(ball_nodes[1:] * ball_nodes[:-1])
enclosed = charge * np.minimum(ball_faces / radius, 1.0)**3
ball_charges = np.diff(np.concatenate([[0.0], enclosed]))


def ball_work(eps):
    return charging_work(
        ball_nodes, lambda r: np.where(r < radius, 1.0, eps), ball_charges)


ball_vacuum = ball_work(1.0)
ball_loss = ball_work(eps_low) - ball_work(eps_high)
assert np.isclose(ball_vacuum, 0.6 * charge**2 / radius, rtol=1e-4)
assert np.isclose(ball_loss, born_loss(radius), rtol=1e-5)

# Inverse dependence on the Born radius
double_loss = (surface_charged_work(2.0 * radius, uniform(eps_low))
               - surface_charged_work(2.0 * radius, uniform(eps_high)))
assert np.isclose(double_loss, 0.5 * loss, rtol=1e-5)

# Ion in a local pocket of high permittivity inside the low one
work_pocket = surface_charged_work(
    radius, lambda r: np.where(r < pocket_radius, eps_high, eps_low))
pocket_loss = work_pocket - work_high
pocket_work_formula = charge**2 / 2.0 * (
    (1.0 / radius - 1.0 / pocket_radius) / eps_high
    + 1.0 / (eps_low * pocket_radius))
assert np.isclose(work_pocket, pocket_work_formula, rtol=1e-5)
assert np.isclose(pocket_loss, born_loss(pocket_radius), rtol=1e-4)
assert np.isclose(pocket_loss / loss, radius / pocket_radius, rtol=1e-4)

print(f"Ion charge: {charge:.0f} e")
print(f"Born radius, given: {radius_angstrom:.2f} angstrom")
print(f"Born radius, converted: {radius:.5f} bohr")
print(f"Higher relative permittivity: {eps_high:.1f} (no unit)")
print(f"Lower relative permittivity: {eps_low:.1f} (no unit)")
print(f"Reciprocal of higher permittivity: {1 / eps_high:.6f} (no unit)")
print(f"Reciprocal of lower permittivity: {1 / eps_low:.6f} (no unit)")
print(f"Difference of reciprocals: {1 / eps_low - 1 / eps_high:.6f} (no unit)")
print(f"Hartree energy: {HARTREE_IN_EV:.5f} eV")
print(f"Charging work in vacuum, numerical: {work_vacuum:.5f} hartree")
print(f"Charging work, higher permittivity: {work_high:.5f} hartree")
print(f"Charging work, lower permittivity: {work_low:.5f} hartree")
print(f"Solvation, higher permittivity, numerical: {solvation_high:.5f} hartree")
print(f"Solvation, lower permittivity, numerical: {solvation_low:.5f} hartree")
print(f"Solvation loss, numerical: {loss:.5f} hartree")
print(f"Solvation loss, Born formula: {born_loss(radius):.5f} hartree")
print(f"Solvation loss, Born formula: {born_loss(radius) * HARTREE_IN_EV:.3f} eV")
print(f"Vacuum self-energy of charged ball: {ball_vacuum:.4f} hartree")
print(f"Solvation loss of charged ball: {ball_loss:.5f} hartree")
print(f"Solvation loss at doubled radius: {double_loss:.5f} hartree")
print(f"Local pocket radius: {pocket_radius:.1f} bohr")
print(f"Solvation loss with local pocket: {pocket_loss:.5f} hartree")
print(f"Solvation loss with local pocket: {pocket_loss * HARTREE_IN_EV:.3f} eV")
print(f"Pocket loss over uniform loss: {pocket_loss / loss:.4f} (no unit)")
print("no test failed")
```

Running it gives:

```
Ion charge: 1 e
Born radius, given: 0.77 angstrom
Born radius, converted: 1.45509 bohr
Higher relative permittivity: 3.9 (no unit)
Lower relative permittivity: 2.5 (no unit)
Reciprocal of higher permittivity: 0.256410 (no unit)
Reciprocal of lower permittivity: 0.400000 (no unit)
Difference of reciprocals: 0.143590 (no unit)
Hartree energy: 27.21139 eV
Charging work in vacuum, numerical: 0.34362 hartree
Charging work, higher permittivity: 0.08811 hartree
Charging work, lower permittivity: 0.13745 hartree
Solvation, higher permittivity, numerical: -0.25551 hartree
Solvation, lower permittivity, numerical: -0.20617 hartree
Solvation loss, numerical: 0.04934 hartree
Solvation loss, Born formula: 0.04934 hartree
Solvation loss, Born formula: 1.343 eV
Vacuum self-energy of charged ball: 0.4123 hartree
Solvation loss of charged ball: 0.04934 hartree
Solvation loss at doubled radius: 0.02467 hartree
Local pocket radius: 10.0 bohr
Solvation loss with local pocket: 0.00718 hartree
Solvation loss with local pocket: 0.195 eV
Pocket loss over uniform loss: 0.1455 (no unit)
no test failed
```
